# Etch synergy of a directional two-step cycle from three measured removals

**Question**

I am working on an exercise about directional atomic layer etching. One cycle has two steps: a gas first modifies the surface, then ions arriving perpendicular to the surface remove the modified material. The data are:

- full cycle: 0.70 nm removed per cycle
- modification step alone: 0.03 nm per cycle
- ion step alone: 0.04 nm per cycle

I am asked for the "etch synergy" in percent. I can form $0.70-0.03-0.04=0.63$ nm, and I can form $0.70/0.07=10$, but neither is a percentage, and I don't know what to divide by what. I also don't see why the separate contributions are subtracted at all, since both steps do take place in the full cycle. Is the 0.63 nm simply the thickness of the modified layer? And if the synergy comes out high, does that show that the process is self-limiting?

**Answer**

**What is being compared**

The three numbers belong to three different experiments on the same material. Call the removals per cycle

- $E=0.70$ nm, when both steps are carried out in turn,
- $a=0.03$ nm, when only the modification step is repeated,
- $b=0.04$ nm, when only the ion step is repeated.

The comparison is fair if the separate runs use the same gas dose, step times, ion energy and temperature as the full cycle. All three numbers are thicknesses of the original material.

You subtract $a$ and $b$ because they tell you what to expect if neither step influenced the other. Each step would then remove in the full cycle what it removes alone, and the total would be

$$a+b=0.03\ \text{nm}+0.04\ \text{nm}=0.07\ \text{nm}.$$

The measured total is much larger. The difference is the excess that neither step produces by itself:

$$X=E-(a+b)=0.70\ \text{nm}-0.07\ \text{nm}=0.63\ \text{nm}.$$

**The percentage**

Etch synergy is defined as the share of the full-cycle removal that is made up of this excess, so the divisor is $E$:

$$S=\frac{X}{E}=\frac{E-(a+b)}{E}=1-\frac{a+b}{E}.$$

With your data,

$$S=\frac{0.63\ \text{nm}}{0.70\ \text{nm}}=0.90=90\ \text{percent}.$$

Your ratio of 10 contains the same information. It is $E/(a+b)$, and its inverse is the part to be subtracted from one: $S=1-1/10=0.90$.

The limits show that the definition is sensible. If the steps act independently, $E=a+b$ and $S=0$. If neither step etches alone but the pair does, $a=b=0$ with $E>0$, and $S=1$. As long as $a$ and $b$ are not negative, $S$ cannot exceed one. It can be negative: that happens when $E<a+b$, which means that the steps hinder each other.

In practice one etches for many cycles and divides the depth by their number $N$. If every cycle removes the same amount, all three depths carry the same factor $N$, which cancels in $S$. After 100 cycles the depths are 70.0 nm, 3.0 nm and 4.0 nm, and

$$S=\frac{70.0-3.0-4.0}{70.0}=0.90.$$

**Where the excess comes from**

The definition says nothing about mechanism. To answer your other two questions we need a model, and a very simple one is enough. Its rules are:

1. The modification step removes a thickness $a$, whatever the state of the surface, and leaves a modified layer of thickness $m$ on top. Like the removals, $m$ is counted as the thickness of original material the layer contains; a real layer may swell when it takes up gas and then be thicker than $m$. If some modified material was left over from the previous cycle, the layer is topped up to $m$.
2. During the ion step, of duration $t$, modified material is removed at the rate $f$ and bare material at the rate $s$.

Let $t_m$ be the time for which the beam is removing modified material. Clearing the whole layer takes $m/f$, but the step may end before that, so

$$t_m=\min\left(\frac{m}{f},\,t\right).$$

In the ion-only run there is no modified material, and the surface is etched at the rate $s$ for the whole step:

$$b=s\,t.$$

In the full cycle, the modification step contributes $a$, the modified material contributes $f\,t_m$, and the remaining time $t-t_m$ is spent on bare material:

$$E=a+f\,t_m+s\,(t-t_m).$$

Now subtract the two separate removals:

$$X=E-a-b=f\,t_m+s\,t-s\,t_m-s\,t.$$

The two terms $s\,t$ cancel, which leaves

$$X=(f-s)\,t_m.$$

In this model, then, the excess exists because modification raises the removal rate from $s$ to $f$, and it builds up while modified material is under the beam. If $f=s$, the excess vanishes, even though a modified layer is still formed in every cycle. A control calculation with $f=s$ and the same $a$ and $b$ gives $E=0.070$ nm and $S=0$, as it should.

**Is 0.63 nm the thickness of the modified layer?**

Not quite, in this model. Suppose the ion step is long enough to clear the layer, so that $t_m=m/f$. Then

$$X=(f-s)\,\frac{m}{f}=m\left(1-\frac{s}{f}\right),$$

which is smaller than $m$ whenever bare material is sputtered at all but more slowly than modified material ($0<s<f$). The two become equal in the limit $s/f\to0$.

Here is a set of round parameters that gives your three data. They describe no particular material:

- $m=0.64$ nm
- $f=0.064$ nm/s
- $s=0.001$ nm/s
- $t=40$ s

The layer is cleared after $m/f=0.64/0.064=10$ s. The remaining 30 s remove $0.001\times30=0.03$ nm of bare material. Therefore

$$E=0.03+0.64+0.03=0.70\ \text{nm},$$

$$b=0.001\times40=0.04\ \text{nm},$$

$$X=0.70-0.03-0.04=0.63\ \text{nm}.$$

The layer is 0.64 nm thick, but the excess is 0.63 nm. The missing 0.01 nm can be traced. The ion-only run sputters bare material for 40 s, whereas the full cycle does so for 30 s, because the modified layer covers the bare material during the first 10 s. Subtracting the whole of $b$ therefore takes away $0.001\times10=0.01$ nm too much, if what you want is the layer thickness.

The same point limits how the 90 percent may be read. It is the excess over two reference experiments, divided by the total. It is not the fraction of the removal that the ions took from the modified layer, which here is 0.64 nm out of 0.70 nm, slightly more than 90 percent.

**Does a high synergy prove self-limitation?**

No. Keep all the model parameters and shorten the ion step to 5 s. This is less than the 10 s needed for clearing, so $t_m=t=5$ s, and

$$E=0.03+0.064\times5=0.35\ \text{nm},$$

$$b=0.001\times5=0.005\ \text{nm},$$

$$X=0.35-0.03-0.005=0.315\ \text{nm},$$

$$S=\frac{0.315}{0.35}=0.90.$$

The synergy is again 90 percent, although half of the modified layer is still there when the ions are switched off. In that regime the removal is set by the beam time and not by the layer.

Now lengthen the step to 80 s. The layer is cleared after 10 s, and bare material is sputtered for 70 s:

$$E=0.03+0.64+0.001\times70=0.74\ \text{nm},\qquad b=0.001\times80=0.08\ \text{nm}.$$

The excess is still $0.74-0.03-0.08=0.63$ nm, but it is now divided by a larger total:

$$S=\frac{0.63}{0.74}=0.851,$$

or about 85 percent.

The formula for $S$ explains why a short and a longer step can share one value. Before the layer is cleared, $t_m=t$ and

$$S=\frac{(f-s)\,t}{a+f\,t}.$$

The quotient rule gives

$$\frac{dS}{dt}=(f-s)\,\frac{(a+f\,t)-f\,t}{(a+f\,t)^2}=\frac{(f-s)\,a}{(a+f\,t)^2},$$

which is positive for $f>s$ and $a>0$: the synergy rises with time. After clearing, $X$ stays fixed while $E$ grows at the rate $s$, so the synergy falls. A curve that rises and then falls can pass through the same value twice. That the values at 5 s and 40 s agree so closely is a result of the chosen parameters: both $X$ and $E$ happen to be halved.

To examine self-limitation you have to vary the step times and watch $E$ itself. In this model, $E$ grows by 0.064 nm for each extra second of ion exposure before clearing, and by 0.001 nm for each extra second afterwards. The sharp drop in slope is the sign that the layer has been used up. The slope that remains is ordinary sputtering, so even then the ion step is self-limiting only approximately. The modification step needs its own check, with the gas exposure varied. The model cannot supply that one, because it takes $m$ and $a$ as given.

The excess formula was tested for all three ion-step times by removing thin slabs of material one at a time under the two rules above and counting them. The counts agree with $X=(f-s)\,t_m$. This confirms the algebra of the model; it does not show that a real surface obeys its rules. The values are listed in the numerical output below.

**Synergy and directionality are different things**

Since your exercise is about directional etching, note that $S$ contains only the sum $a+b$. Exchanging the values of $a$ and $b$ would leave it at 90 percent. For the shape of a trench the two are not interchangeable. Consider a vertical sidewall that receives the gas as the flat surface does but is hit by no ions, and suppose that nothing else removes material there during the ion step. It loses $a=0.03$ nm per cycle, while the trench floor loses $E=0.70$ nm. With $a$ and $b$ exchanged, the sidewall would lose 0.04 nm per cycle at the same synergy. If scattered ions reach the wall, this estimate fails, and the three numbers you have do not tell you by how much.

**How well is the 90 percent known?**

The data are given to 0.01 nm, so let us assume a standard uncertainty $u=0.01$ nm for each removal per cycle, with independent errors. From $S=1-(a+b)/E$ the derivatives are

$$\frac{\partial S}{\partial E}=\frac{a+b}{E^2},\qquad \frac{\partial S}{\partial a}=\frac{\partial S}{\partial b}=-\frac{1}{E}.$$

For small independent errors the squares of the contributions add:

$$u_S^2=\left[\frac{(a+b)\,u}{E^2}\right]^2+\left(\frac{u}{E}\right)^2+\left(\frac{u}{E}\right)^2.$$

The contribution of $E$ is

$$\frac{0.07\times0.01}{0.70^2}=0.0014,$$

or 0.14 percentage points. Those of $a$ and $b$ are each

$$\frac{0.01}{0.70}=0.0143,$$

or 1.43 percentage points. Together they give

$$u_S=\sqrt{0.14^2+1.43^2+1.43^2}=2.03\ \text{percentage points}.$$

The result is therefore $S=(90\pm2)$ percent under this assumption. Random sampling of the three removals, with normally distributed errors, gives the same 2.03 percentage points, so the linear formula is adequate here.

With the same uncertainty $u$ in all three removals, the large removal $E$ matters least. Its contribution is smaller than that of $a$ by the factor $(a+b)/E=0.10$, which is $1-S$. At high synergy, better measurements of the two small separate removals are what improve the result. Many cycles help: if a total depth is known to within $u_d$, the removal per cycle is known to within $u_d/N$. An error of 1 nm in the depth after 100 cycles corresponds to the 0.01 nm assumed above.

One kind of error drops out altogether. If the thickness scale is wrong by the same factor in all three runs, that factor multiplies both $X$ and $E$ and cancels in $S$. The errors are then not independent, and the formula for $u_S$ does not apply to that part of them.

## Calculated quantities

```
Full-cycle removal E: 0.70 nm
Modification alone a: 0.03 nm
Ion step alone b: 0.04 nm
Sum of separate removals a+b: 0.07 nm
Excess E-a-b: 0.63 nm
Synergy S: 0.9000 = 90.0 percent
Model modified layer m: 0.64 nm
Model ion removal rate, modified f: 0.064 nm/s
Model ion removal rate, bare s: 0.001 nm/s
Time to clear modified layer m/f: 10.0 s
Ion step 5 s: E = 0.350 nm, a = 0.030 nm, b = 0.005 nm
  excess = 0.315 nm, S = 90.0 percent
Ion step 40 s: E = 0.700 nm, a = 0.030 nm, b = 0.040 nm
  excess = 0.630 nm, S = 90.0 percent
  depths after 100 cycles: full 70.0 nm, modification 3.0 nm, ions 4.0 nm
Ion step 80 s: E = 0.740 nm, a = 0.030 nm, b = 0.080 nm
  excess = 0.630 nm, S = 85.1 percent
Control with f = s: E = 0.070 nm, S = 0.0 percent
Assumed uncertainty of each thickness: 0.01 nm
Share of u_S from E alone: 0.14 percentage points
Share of u_S from a alone: 1.43 percentage points
Share of u_S from b alone: 1.43 percentage points
Uncertainty u_S, formula: 2.03 percentage points
Uncertainty u_S, sampled: 2.03 percentage points
```
